# Polar Ge/GaAs(001) interfaces: diverging potential and composition-dependent band offsets: verification in Python

```python
"""Polar (001) interface between a group-IV and a III-V crystal.

Results under test (Rydberg units, e^2 = 2, V = electron potential energy):
  abrupt interface : V changes by (2 pi/a)/eps per III-V plane, without limit,
                     as long as no carriers appear;
  mixed interfaces : no mean field, line-ups -pi/(a eps) and +pi/(a eps), so
                     the band offsets differ by 2 pi/(a eps).
Symbols: a = cubic lattice constant, eps = dielectric constant,
q = core charge minus 4 on each atomic plane (cation -1, anion +1).
Model: four hybrids per atom, two bonds to each neighbouring plane,
self-consistent Hartree potential of charged planes, plus an on-site term.
The response to an applied field predicts runs with substituted cores.
"""
import numpy as np
from scipy.constants import value
from scipy.optimize import brentq
from scipy.special import expit

RY_EV = value("Rydberg constant times hc in eV")
a = 10.0            # bohr
V_ATOM = 0.05       # Ry, coupling between hybrids of one atom
V_BOND = 0.20       # Ry, coupling along a bond
U_SITE = 0.40       # Ry, on-site level shift per electron in excess of the core charge
PAD = 8             # group-IV planes on each side
T_COLD = 0.004      # Ry, occupation smearing for insulating slabs
ANGLES = [(s, t) for s in (np.pi/8, 3*np.pi/8) for t in (np.pi/8, 3*np.pi/8)]


def hopping_matrices(n_planes):
    """Real Hamiltonians at four in-plane wave vectors.

    Per plane: even and odd pairs of down hybrids, then of up hybrids.
    The outward hybrids of both end planes are removed."""
    result = []
    for angles in ANGLES:
        H = np.zeros((4*n_planes, 4*n_planes))
        for n in range(n_planes):
            i = 4*n
            H[i, i] = H[i+2, i+2] = -V_ATOM
            H[i+1, i+1] = H[i+3, i+3] = V_ATOM
            H[i, i+2] = H[i+2, i] = -2*V_ATOM
            if n < n_planes - 1:
                c, s = np.cos(angles[n % 2]), np.sin(angles[n % 2])
                block = -V_BOND*np.array([[c, -s], [s, c]])
                H[i+2:i+4, i+4:i+6] = block
                H[i+4:i+6, i+2:i+4] = block.T
        result.append(H[2:-2, 2:-2])
    return np.array(result)


def occupy(h, H0, plane, T):
    """Plane populations for on-site energies h, electron number fixed."""
    e, c = np.linalg.eigh(H0 + np.diag(h[plane]))
    n_electrons = H0.shape[1]
    mu = brentq(lambda m: 0.5*expit((m - e)/T).sum() - n_electrons,
                e.min() - 1, e.max() + 1)
    f = expit((mu - e)/T)
    weight = 0.5*(c**2*f[:, None, :]).sum(axis=(0, 2))
    return np.bincount(plane, weight), e, c, f


def response(e, c, f, plane, T):
    """Derivative of plane populations with respect to on-site energies."""
    n_planes = plane[-1] + 1
    rows = [np.flatnonzero(plane == n) for n in range(n_planes)]
    chi = np.zeros((n_planes, n_planes))
    for ek, ck, fk in zip(e, c, f):
        de = ek[:, None] - ek
        near = abs(de) < 1e-7
        W = np.where(near, (-fk*(1 - fk)/T)[:, None],
                     (fk[:, None] - fk)/np.where(near, 1.0, de))
        M = np.array([(ck[r].T @ ck[r]).ravel() for r in rows])
        chi += 0.5*(M*W.ravel()) @ M.T
    column = chi.sum(axis=1)
    if -column.sum() > 1e-10:          # shift of the chemical potential
        chi -= np.outer(column, column)/column.sum()
    return chi


def solve(q, applied=0.0, temperatures=(T_COLD,)):
    """Self-consistent slab by Newton steps with a line search."""
    q = np.asarray(q, float)
    N = len(q)
    H0 = hopping_matrices(N)
    plane = np.repeat(np.arange(N), 4)[2:-2]
    core = 4 + q
    core[[0, -1]] -= 2                 # removed bonds are neutral
    z = np.arange(N)
    kernel = 2*np.pi/a*abs(z[:, None] - z)
    external = applied*(z - z.mean())
    full = kernel - U_SITE*np.eye(N)
    h = np.zeros(N)

    def residual(h, T):
        state = occupy(h, H0, plane, T)
        return h - external - full @ (core - state[0]), state

    for T in temperatures:
        F, state = residual(h, T)
        for _ in range(80):
            if abs(F).max() < 1e-8:
                break
            J = np.eye(N) + full @ response(*state[1:], plane, T)
            step = -np.linalg.solve(J, F)
            t = 1.0
            while t > 1e-6:
                F_new, state_new = residual(h + t*step, T)
                if np.linalg.norm(F_new) < (1 - 1e-4*t)*np.linalg.norm(F):
                    break
                t /= 2
            h, F, state = h + t*step, F_new, state_new
        assert abs(F).max() < 1e-7, "self-consistency not reached"
    Q = core - state[0]
    e, filled = state[1], 2*N - 2
    gap = e[:, filled].min() - e[:, filled-1].max()
    return {"V": kernel @ Q + external, "h": h, "Q": Q, "gap": gap}


def alternating(first, n):
    return first*(-1.0)**np.arange(n)


def embed(layer):
    return np.concatenate([np.zeros(PAD), layer, np.zeros(PAD)])


def cell_mean(V, n):
    return (V[n-1] + 2*V[n] + V[n+1])/4


def inner_slope(V, centre):
    return (cell_mean(V, centre+3) - cell_mean(V, centre-3))/6


def end_drop(slab):
    return slab["V"][0] - slab["V"][-1]


def bond_excess(q):
    """Electrons supplied minus electrons needed, left half of the slab."""
    Z = 4 + np.asarray(q)[:len(q)//2 + 1]
    return sum(2*((Z[i] + Z[i+1])/4 - 2) for i in range(len(Z) - 1))


# ---- dielectric constant of the group-IV crystal from an applied field
N_III_V = 15
N = N_III_V + 2*PAD
mid = N//2
pure = solve(np.zeros(N))
g = 0.002
tilted = solve(np.zeros(N), applied=g)
eps = g/inner_slope(tilted["V"] - pure["V"], mid)
assert eps > 1

# ---- one substituted plane acts at long range as q/eps
q_one = 0.05
single = np.zeros(N)
single[mid] = q_one
dV = solve(single)["V"] - pure["V"]
slope_one = (dV[mid+11] - dV[mid+5])/6
slope_one_law = 2*np.pi/a*q_one/eps
assert abs(slope_one/slope_one_law - 1) < 0.02

# ---- abrupt interfaces with weak cores: drop proportional to thickness
weak = 0.1
weak_runs = {}
for n in (4, 8, 12):
    q = embed(alternating(-1, n))
    run = solve(weak*q)
    law = -bond_excess(q)*4*np.pi/a*weak*n/eps
    weak_runs[n] = (end_drop(run), law, run["gap"])
    assert abs(end_drop(run)/law - 1) < 0.03
gap_loss = weak_runs[4][2] - weak_runs[12][2]
assert gap_loss > 0.5*(weak_runs[12][0] - weak_runs[4][0])

# ---- mixed interfaces: mixed cation plane (A) and mixed anion plane (B)
layer_A = alternating(-1, N_III_V)
layer_A[[0, -1]] *= 0.5
q_A = embed(layer_A)
layer_2 = alternating(1, N_III_V)
layer_2[[0, -1]] *= 0.25
layer_2[[1, -2]] *= 0.75
q_2 = embed(layer_2)


def line_up(slab):
    change = slab["V"] - pure["V"]
    return cell_mean(change, mid) - change[0]


small = 0.05
A_small, B_small = (line_up(solve(s*small*q_A)) for s in (1, -1))
P_small, M_small = (line_up(solve(s*small*q_2)) for s in (1, -1))
half_law = np.pi/(a*eps)
assert abs((B_small - A_small)/(2*small*half_law) - 1) < 0.02
assert abs(A_small/(-small*half_law) - 1) < 0.08
assert abs(B_small/(small*half_law) - 1) < 0.08
assert abs(P_small - M_small) < 0.03*(B_small - A_small)

# ---- the same interfaces with full core charges
slab_A, slab_B = solve(q_A), solve(-q_A)
L_A, L_B = line_up(slab_A), line_up(slab_B)
L_P, L_M = line_up(solve(q_2)), line_up(solve(-q_2))
difference = L_B - L_A
assert abs(difference/(2*half_law) - 1) < 0.15
assert abs(L_P - L_M) < 0.15*difference

# inside, the two III-V Hamiltonians differ by one constant
hA, hB = slab_A["h"], slab_B["h"]
shift_cation = hB[mid] - (hA[mid-1] + hA[mid+1])/2
shift_anion = (hB[mid-1] + hB[mid+1])/2 - hA[mid]
assert abs(shift_cation - difference) < 2e-3
assert abs(shift_anion - difference) < 2e-3

# one interface of each type: no mirror symmetry enforces a zero field
layer_AB = alternating(-1, 16)
layer_AB[[0, -1]] *= 0.5
q_AB = embed(layer_AB)
slab_AB = solve(q_AB)
slope_AB = inner_slope(slab_AB["V"], len(q_AB)//2)
assert abs(bond_excess(q_AB)) < 1e-12
assert abs(slope_AB) < 1e-3
assert abs(end_drop(slab_AB) - difference) < 3e-3

# ---- III-V dielectric constant, and the field when x differs from 1/2
tilted_A = solve(q_A, applied=g)
eps_35 = g/inner_slope(tilted_A["V"] - slab_A["V"], mid)
x = 0.52
layer_x = alternating(-1, N_III_V)
layer_x[0] *= x
layer_x[-1] *= 1 - x
slope_x = inner_slope(solve(embed(layer_x))["V"] - slab_A["V"], mid)
slope_x_law = -4*np.pi/a*(x - 0.5)/eps_35
assert abs(slope_x/slope_x_law - 1) < 0.04

# ---- abrupt interfaces with full cores: carriers limit the drop
slope_full = 2*np.pi/a/eps_35
T_WARM = 0.01
thick = {}
for n in (2, 4, 8, 12, 16):
    run = solve(embed(alternating(-1, n)), temperatures=(0.05, 0.02, T_WARM))
    thick[n] = (end_drop(run), n*slope_full)
assert thick[16][0] - thick[12][0] < 0.3*4*slope_full
assert thick[16][0] < 0.6*thick[16][1]

# ---- printed results
abrupt = embed(alternating(-1, 12))
print(f"lattice constant a = {a:.1f} bohr")
print(f"intra-atomic coupling = {V_ATOM:.2f} Ry")
print(f"bond coupling = {V_BOND:.2f} Ry")
print(f"on-site shift per excess electron = {U_SITE:.2f} Ry")
print(f"smearing, insulating slabs = {T_COLD:.3f} Ry")
print(f"smearing, full-core abrupt slabs = {T_WARM:.3f} Ry")
print(f"group-IV planes on each side = {PAD}")
print(f"gap of pure group-IV slab (sampled k) = {pure['gap']:.4f} Ry")
print(f"dielectric constant, group IV = {eps:.3f}")
print(f"dielectric constant, III-V = {eps_35:.3f}")
print(f"bond excess, abrupt cation side = {bond_excess(abrupt):+.2f} e/atom")
print(f"bond excess, abrupt anion side = {bond_excess(abrupt[::-1]):+.2f} e/atom")
print(f"bond excess, mixed plane = {bond_excess(q_AB):+.2f} e/atom")
print(f"single plane q = {q_one:.2f}: slope = {slope_one:.6f} Ry/plane")
print(f"single plane, law = {slope_one_law:.6f} Ry/plane")
print(f"bare abrupt slope 2 pi/a = {2*np.pi/a:.4f} Ry/plane")
print(f"screened abrupt slope, III-V eps = {slope_full:.4f} Ry/plane")
print(f"same slope = {slope_full*RY_EV:.3f} eV/plane")
print(f"gap / screened slope = {pure['gap']/slope_full:.2f} planes")
print(f"weak-core factor = {weak:.2f}")
for n, (drop, law, gap) in weak_runs.items():
    print(f"weak, {n:2d} planes: drop {drop:.5f}, law {law:.5f}, gap {gap:.4f} Ry")
for n, (drop, law) in thick.items():
    print(f"full, {n:2d} planes: drop {drop:.4f}, carrier-free law {law:.4f} Ry")
print(f"small-core factor for line-ups = {small:.2f}")
print(f"line-up/factor, mixed cation plane = {A_small/small:+.5f} Ry")
print(f"line-up/factor, mixed anion plane = {B_small/small:+.5f} Ry")
print(f"law pi/(a eps) = {half_law:.5f} Ry")
print(f"two-plane profile, line-up/factor = {P_small/small:+.5f} Ry")
print(f"reversed two-plane, line-up/factor = {M_small/small:+.5f} Ry")
print(f"full cores, mixed cation plane line-up = {L_A:+.5f} Ry")
print(f"full cores, mixed anion plane line-up = {L_B:+.5f} Ry")
print(f"full cores, offset difference = {difference:.5f} Ry")
print(f"full cores, offset difference = {difference*RY_EV:.3f} eV")
print(f"linear law 2 pi/(a eps) = {2*half_law:.5f} Ry")
print(f"linear law 2 pi/(a eps) = {2*half_law*RY_EV:.3f} eV")
print(f"shift of cation levels = {shift_cation:.5f} Ry")
print(f"shift of anion levels = {shift_anion:.5f} Ry")
print(f"full cores, two-plane line-up = {L_P:+.5f} Ry")
print(f"full cores, reversed two-plane line-up = {L_M:+.5f} Ry")
print(f"unlike mixed interfaces: inner slope = {slope_AB:+.6f} Ry/plane")
print(f"unlike mixed interfaces: end-to-end drop = {end_drop(slab_AB):.5f} Ry")
print(f"x = {x:.2f}: slope = {slope_x:+.6f} Ry/plane")
print(f"x = {x:.2f}: law = {slope_x_law:+.6f} Ry/plane")
print("done: every assertion held")
```

Output:

```
lattice constant a = 10.0 bohr
intra-atomic coupling = 0.05 Ry
bond coupling = 0.20 Ry
on-site shift per excess electron = 0.40 Ry
smearing, insulating slabs = 0.004 Ry
smearing, full-core abrupt slabs = 0.010 Ry
group-IV planes on each side = 8
gap of pure group-IV slab (sampled k) = 0.2140 Ry
dielectric constant, group IV = 8.528
dielectric constant, III-V = 7.862
bond excess, abrupt cation side = -0.50 e/atom
bond excess, abrupt anion side = +0.50 e/atom
bond excess, mixed plane = +0.00 e/atom
single plane q = 0.05: slope = 0.003685 Ry/plane
single plane, law = 0.003684 Ry/plane
bare abrupt slope 2 pi/a = 0.6283 Ry/plane
screened abrupt slope, III-V eps = 0.0799 Ry/plane
same slope = 1.087 eV/plane
gap / screened slope = 2.68 planes
weak-core factor = 0.10
weak,  4 planes: drop 0.02950, law 0.02947, gap 0.1896 Ry
weak,  8 planes: drop 0.05899, law 0.05894, gap 0.1601 Ry
weak, 12 planes: drop 0.08849, law 0.08841, gap 0.1306 Ry
full,  2 planes: drop 0.1228, carrier-free law 0.1598 Ry
full,  4 planes: drop 0.1329, carrier-free law 0.3197 Ry
full,  8 planes: drop 0.1335, carrier-free law 0.6394 Ry
full, 12 planes: drop 0.1336, carrier-free law 0.9590 Ry
full, 16 planes: drop 0.1336, carrier-free law 1.2787 Ry
small-core factor for line-ups = 0.05
line-up/factor, mixed cation plane = -0.03678 Ry
line-up/factor, mixed anion plane = +0.03690 Ry
law pi/(a eps) = 0.03684 Ry
two-plane profile, line-up/factor = +0.00006 Ry
reversed two-plane, line-up/factor = +0.00006 Ry
full cores, mixed cation plane line-up = -0.03659 Ry
full cores, mixed anion plane line-up = +0.03898 Ry
full cores, offset difference = 0.07557 Ry
full cores, offset difference = 1.028 eV
linear law 2 pi/(a eps) = 0.07368 Ry
linear law 2 pi/(a eps) = 1.002 eV
shift of cation levels = 0.07557 Ry
shift of anion levels = 0.07557 Ry
full cores, two-plane line-up = +0.00042 Ry
full cores, reversed two-plane line-up = +0.00196 Ry
unlike mixed interfaces: inner slope = -0.000003 Ry/plane
unlike mixed interfaces: end-to-end drop = 0.07557 Ry
x = 0.52: slope = -0.003197 Ry/plane
x = 0.52: law = -0.003197 Ry/plane
done: every assertion held
```
